# Rocksalt Madelung sums by planes: bulk and (100) surface

## Problem

Ions of charge $+q$ and $-q$ alternate on the sites of a rocksalt crystal with nearest-neighbour distance $d$. The Madelung constant $M$ of a site is defined through the potential that all other ions produce there,

$$
\Phi=-\frac{Q}{4\pi\varepsilon_0 d}\,M ,\qquad Q=\pm q\ \text{the charge of the ion on the site.}
$$

The ions are point charges on undistorted lattice sites, and the potential is zero far outside the crystal.

(a) Show that the sum over ions has a definite value when the charges are collected in suitable neutral groups, for the bulk and for a half crystal ending in a (100) plane.

(b) Find the potential of a row of alternating charges, and from it the constant of a single (100) plane.

(c) Find the potential of a (100) plane at a distance from it. Show that $M=1.748$ in the bulk and $M=1.682$ in the unrelaxed surface, and find $M$ in the deeper layers.

(d) From the same sums, find the constants of an ion on top of a flat terrace, at a step edge and at a kink.

(e) Evaluate the site potentials for MgO(100) with formal charges $\pm2e$ and the rough lattice parameter 0.421 nm. Estimate what the model leaves out.

## Solution

Until part (e), lengths are in units of $d$, charges in units of $q$ and potentials in units of $q/(4\pi\varepsilon_0d)$. A unit charge then has the potential $1/r$, and Gauss's law reads: flux of $\mathbf E$ equals $4\pi$ times the enclosed charge. Let the reference ion be positive and at the origin. The ion at $(i,j,k)$ has charge $(-1)^{i+j+k}$, so

$$
M=-\sum_{(i,j,k)\ne 0}\frac{(-1)^{i+j+k}}{\sqrt{i^2+j^2+k^2}} .
$$

A negative reference ion reverses every charge and also $Q$, so it has the same $M$.

### (a) A definite value

The terms fall off as $1/r$ while the number of ions in a shell grows as $r^2$, so the sum does not converge absolutely. Divide each bulk ion equally among the eight unit cubes that meet at it. Each cube then carries $\pm\frac18$ at its corners. Measured from the cube's centre, this charge is proportional to $\operatorname{sgn}x\,\operatorname{sgn}y\,\operatorname{sgn}z$. A moment $\sum Q\,x^ay^bz^c$ vanishes unless $a$, $b$ and $c$ are all odd, so the first nonzero moment is that of $xyz$. It is of third order, and the potential of a cube falls off as $r^{-4}$. The sum over cubes behaves as $\int r^2r^{-4}\,dr$ and converges absolutely.

In a half crystal, a surface ion belongs to four cubes, which take half its charge. The other half is divided among the four unit squares that meet at it in the surface plane. The first nonzero moment of a square is that of $xy$, its potential falls off as $r^{-3}$, and the sum over the plane, $\int r\,r^{-3}dr$, also converges absolutely.

The groups may therefore be added in any order, in particular along $x$, then $y$, then $z$. This amounts to adding rows and then planes, with the last member of each partial sum halved. The halved member drops out in the limit, because its potential at the origin tends to zero. The argument needs neutral planes. It fails for (111) planes, which hold ions of one sign.

### (b) Rows and a single plane

**The ion's own row.** There are two neighbours at each distance, and $\ln(1+x)=x-x^2/2+x^3/3-\dots$ at $x=1$ gives

$$
M_{\text{row}}=2\left(1-\tfrac12+\tfrac13-\dots\right)=2\ln2=1.386294 .
$$

**Another row.** The charge density along a row, $\lambda(x)=\sum_i(-1)^i\delta(x-i)$, is even and has period 2. Its cosine coefficients are the integrals over one period,

$$
a_l=\int_{-1/2}^{3/2}\lambda(x)\cos(\pi lx)\,dx=1-\cos\pi l ,
$$

which is 2 for odd $l$ and 0 for even $l$. The mean is zero. Hence

$$
\lambda(x)=2\sum_{l\ \text{odd}>0}\cos(\pi lx).
$$

At distance $\rho$ from the row write $\varphi=\sum_l f_l(\rho)\cos(\pi lx)$. Laplace's equation requires

$$
f_l''+\frac1\rho f_l'-(\pi l)^2f_l=0 .
$$

The solution that decays at large $\rho$ is a multiple of $K_0(\pi l\rho)$, where

$$
K_0(u)=\int_0^\infty e^{-u\cosh t}\,dt .
$$

To confirm this, differentiate under the integral and use $\cosh^2t-1=\sinh^2t$:

$$
K_0''+\frac{K_0'}{u}-K_0=\int_0^\infty\left(\sinh^2t-\frac{\cosh t}{u}\right)e^{-u\cosh t}dt .
$$

Integrating $\sinh t\cdot(\sinh t\,e^{-u\cosh t})$ by parts turns the first term into $\frac1u\int\cosh t\,e^{-u\cosh t}dt$, which cancels the second.

The behaviour near the row fixes the factor. With $w=u\sinh t$,

$$
uK_0'(u)=-\int_0^\infty e^{-\sqrt{u^2+w^2}}\,dw\;\longrightarrow\;-1\qquad(u\to0).
$$

Thus $C_lK_0(\pi l\rho)$ has the radial field $C_l/\rho$ close to the row. Gauss's law for a thin cylinder gives $2\pi\rho E_\rho=4\pi\lambda$, and the harmonic of $\lambda$ has amplitude 2, so $E_\rho=4/\rho$ and $C_l=4$:

$$
\varphi_{\text{row}}(x,\rho)=4\sum_{l\ \text{odd}>0}K_0(\pi l\rho)\cos(\pi lx).
$$

**The plane.** The row at distance $p$ has charge $(-1)^p$ beside the reference ion. The minus sign in $M$ changes this to $(-1)^{p+1}$, and there is one such row on each side:

$$
M_{\text{plane}}=2\ln2+8\sum_{p=1}^{\infty}(-1)^{p+1}\sum_{l\ \text{odd}>0}K_0(\pi lp).
$$

The pairs of rows at $p=1,2,3$ give $+0.236330$, $-0.007333$ and $+0.000260$. With all further rows,

$$
M_{\text{plane}}=1.615543 .
$$

### (c) Adding the other planes

Since $(-1)^{i+j}=(-1)^i(-1)^j$, the surface charge density of a plane is a product of two row densities:

$$
\sigma(x,y)=\lambda(x)\lambda(y)=4\sum_{l,m\ \text{odd}>0}\cos(\pi lx)\cos(\pi my).
$$

Let $s=\sqrt{l^2+m^2}$. Away from the plane, Laplace's equation makes a harmonic vary as $e^{\pm\pi sz}$, and the decaying solution is $A\,e^{-\pi s|z|}$. Its normal field is $+\pi sA$ just above the plane and $-\pi sA$ just below. Gauss's law sets the jump equal to $4\pi$ times the density amplitude 4, so $2\pi sA=16\pi$ and $A=8/s$:

$$
\varphi_{\text{plane}}(x,y,z)=8\sum_{l,m\ \text{odd}>0}\frac{\cos(\pi lx)\cos(\pi my)}{s}\,e^{-\pi s|z|}.
$$

A plane at distance $n$ has charge $(-1)^n$ directly in line with the reference ion. Its contribution to $M$ is

$$
m_n=(-1)^{n+1}\,8\sum_{l,m\ \text{odd}>0}\frac{e^{-\pi sn}}{s}.
$$

The slowest decay belongs to $l=m=1$, with $s=\sqrt2$, and gives a factor $e^{-\pi\sqrt2}=0.01176$ per plane. For $n=1$ this harmonic alone yields $(8/\sqrt2)(0.01176)=0.0665$. With all harmonics,

$$
m_1=+0.0667845,\qquad m_2=-0.0007826,\qquad m_3=+0.0000092 .
$$

The decay is fast because a neutral plane has no uniform part in its charge density. Its field comes from charges that alternate over the distance $d$, and these cancel a short way off.

The sum over planes on one side is a geometric series. With $a=e^{-\pi s}$, $\sum_{n\ge1}(-1)^{n+1}a^n=a/(1+a)=1/(e^{\pi s}+1)$, so

$$
D=\sum_{n=1}^\infty m_n=8\sum_{l,m\ \text{odd}>0}\frac{1}{s\,(e^{\pi s}+1)}=0.066011 .
$$

A bulk ion has planes on both sides and a surface ion on one side:

$$
M_{\text{bulk}}=M_{\text{plane}}+2D=1.615543+0.132022=1.747565,
$$

$$
M_{\text{surf}}=M_{\text{plane}}+D=1.615543+0.066011=1.681554 .
$$

To three decimals these are 1.748 and 1.682, as was to be shown. Eliminating $D$ gives $M_{\text{surf}}=\frac12(M_{\text{bulk}}+M_{\text{plane}})$. The surface constant is 3.78 % below the bulk one, although half the crystal is missing, because the ion's own plane supplies most of the sum.

**Deeper layers.** An ion with $L$ planes between it and the vacuum lacks the planes beyond the $L$th on that side:

$$
M_L=M_{\text{bulk}}-\sum_{n>L}m_n .
$$

The $m_n$ alternate in sign and shrink in magnitude, so the remainder has the sign of its first term, and $M_L$ lies alternately below and above the bulk value. For the second layer, $L=1$ and $M_1=M_{\text{surf}}+m_1=1.748338$, which is 0.000773 above bulk. The nearest missing plane there is the one with $m_2<0$, so its absence raises $M$.

### (d) Terrace, step edge and kink

An ion placed on a flat terrace, at the site where the next layer would continue the crystal, has a half crystal below it and nothing in its own plane. Hence $M_{\text{terrace}}=D=0.0660$.

A single ion attached beside a straight step edge along a row direction also touches a half plane, which holds the rows $p=1,2,\dots$ on one side:

$$
M_{\text{step}}=D+\tfrac12(M_{\text{plane}}-2\ln2)=0.066011+0.114625=0.1806 .
$$

This is not the constant of an ion that belongs to the complete edge row. Such an ion also has its own row, $2\ln2$, and $M=1.5669$. At a kink the attached ion continues a half row, which adds $\ln2$:

$$
M_{\text{kink}}=D+\tfrac12(M_{\text{plane}}-2\ln2)+\ln2=\tfrac12M_{\text{bulk}}=0.8738 .
$$

The factor one half has a geometric reason: inversion through a bulk ion exchanges the surroundings present at a kink with those absent. For rigid point ions, electrostatic attraction thus favours attachment of a single ion at a kink over a step edge, and at a step edge over a terrace. Relaxation, short-range repulsion and the arrival of neutral molecules, all of which matter in epitaxy, are not included.

### (e) MgO(100)

**Site potentials.** Here $d=0.421/2=0.2105$ nm and $e/(4\pi\varepsilon_0)=1.43996$ V nm. The unit of potential is

$$
U=\frac{2\times1.43996}{0.2105}\ \text{V}=13.681\ \text{V}.
$$

The magnitudes of the site potentials are

$$
UM_{\text{bulk}}=23.91\ \text{V},\qquad UM_{\text{surf}}=23.01\ \text{V},\qquad UD=0.903\ \text{V}.
$$

Cutting the sums at $l,m,p\le5$ instead of 15 changes the surface value by about $2\times10^{-7}$ V, so the uncertainty lies in the model and its inputs.

The potential is positive at an anion and negative at a cation. An electron on a surface anion is therefore 0.90 eV higher than on a bulk anion, and an electron on a surface cation is 0.90 eV lower than on a bulk cation. The electrostatic separation of the two levels shrinks by $2\times0.903=1.81$ eV. This is one contribution to a surface gap. The gap itself also depends on covalency, band width and electronic relaxation.

**The field at a surface ion.** By symmetry the ion's own plane gives no normal field. At height $z$ above a positive surface site, the planes below give

$$
\varphi(z)=-8\sum_{l,m}\frac1s\sum_{n\ge1}(-1)^{n+1}e^{-\pi s(n+z)} .
$$

Differentiating and summing over $n$ at $z=0$,

$$
E_z=-\varphi'(0)=-F,\qquad F=8\pi\sum_{l,m\ \text{odd}>0}\frac1{e^{\pi s}+1}=0.29466 .
$$

The field points inward at a cation and outward at an anion, so the electrostatic force on both ions is inward. In MgO the magnitude of the field is $UF/d=19.2$ V/nm, or 192 MV/cm. This is a local field that averages to zero over the plane, and it should not be compared with the breakdown field of a film.

The electrostatic force is not the net force, because the repulsion from the ion below is no longer balanced from outside. Suppose that only nearest neighbours repel, with energy $B(r)$ per contact. The bulk energy per ion pair, $-M_{\text{bulk}}/r+6B(r)$, is stationary at $r=1$, so each neighbour pushes with $-B'(1)=M_{\text{bulk}}/6=0.2913$ in units of $q^2/(4\pi\varepsilon_0d^2)$. At the unrelaxed surface this outward push nearly cancels the inward pull of 0.2947. The large field therefore does not imply a large relaxation.

**Relaxation, charge and temperature.** Each of the following is taken alone, with rough inputs.

- If the top plane moves rigidly inward by $0.01d$, each distance $n$ becomes $n-0.01$. The exponentials then give $M_{\text{surf}}=1.68457$, and the site potential grows by 0.041 V. The linear estimate $0.01\,F=0.0029$ accounts for nearly all of the change in $M$.
- If the ions carry $\pm1.7e$, the difference between bulk and surface falls from 0.903 to 0.768 V.
- Heating by 700 K to a growth temperature, with linear expansion $1.2\times10^{-5}$ K$^{-1}$, lengthens $d$ by 0.84 % and lowers the difference to 0.896 V.

**Rumpling.** Let the surface anions lie $ud$ further out than the cations. Each species has one ion per area $2d^2$, so the two sheets carry $\pm q/(2d^2)$ and act as a capacitor. The magnitude of the potential step is

$$
\frac{q}{2d^2}\frac{ud}{\varepsilon_0}=2\pi u\,U .
$$

For $u=0.02$ it is about 1.7 V. Negative charge lies outside, so the vacuum side is at the lower potential: the step is about $-1.7$ V.

**Polarization.** The outward field at the anions induces outward dipoles $p$. A normal dipole produces the opposing field $p/(4\pi\varepsilon_0r^3)$ elsewhere in its plane. The other anions are at $i+j$ even, and a direct sum over them, with a continuum tail beyond radius $300d$, gives $S=\sum r^{-3}=3.1939$ in units of $d^{-3}$. For a polarizability volume $\alpha=1.7\times10^{-3}$ nm$^3$, a rough value for the oxide ion,

$$
p=\frac{4\pi\varepsilon_0\,\alpha E}{1+\alpha S/d^3},\qquad \frac{\alpha S}{d^3}=0.58,\qquad p\approx0.014\ e\,\text{nm}.
$$

The energy gained is $\frac12pE=0.14$ eV per surface anion. The dipole sheet raises the vacuum side by $p/(2d^2\varepsilon_0)\approx2.9$ V.

**Model and real surface.** The lattice parameter, the rumpling of a few per cent of $d$ at most and the small relaxation are in the range of real MgO(100). Site potentials relative to vacuum are nevertheless uncertain by volts, chiefly through the choice of ionic charge. Charges of $\pm1.7e$ would lower the surface value of 23.01 V by 15 %, or about 3.5 V. Rumpling and polarization each shift the deeper layers by the full step (the second layer to within about 3 %) relative to the vacuum just outside, and the surface plane, which lies in the middle of the double layer, by about half of it. Taken one at a time, these shifts are comparable with or larger than the 0.90 V between bulk and surface. The two effects are coupled, however. In a shell model, where the repulsion acts on the electron shell of the anion and the top layers relax, rough oxide parameters give a rumpling of 1.5 to 3 % of $d$, a dipole of 0.007 to 0.013 $e\,$nm and a net step of only about 0.2 V. The two steps have opposite signs, but their sum is not a prediction: the rumpling step was left unscreened, and the polarization of cations and deeper layers and the overlap of neighbouring ions were ignored. The separation of anion and cation site potentials within the surface plane is much less affected by these steps, because normal dipoles in a plane produce no potential in that plane. For rumpling this holds only to first order, and the planes below also act: raising the anions by $0.02d$ above fixed cations lowers the separation by about 0.1 V. The separation does scale with the ionic charge: it is $2\times23.01=46.0$ V for $\pm2e$ and 39.1 V for $\pm1.7e$. The values 23.01 V and 1.81 eV therefore describe the ideal point-ion lattice, and the first should not be read as a measured level position relative to vacuum.

Numerical values quoted here were computed with a short program.
